# The interchange theorem and the polarizability of two-electron ions: test program

```python
# Dalgarno-Stewart interchange theorem and the helium-sequence polarizability.
# H = H0 + lam*V + f*W, E = sum E_mn lam^m f^n, <00|mn> = 0. Claims:
#   E11 = 2Re<00|W|10> = 2Re<00|V|01>,  <10|W-E01|01> = <00|V|02>,
#   E12 = <01|V-E10|01> + 2Re<00|V|02>,  dE/dlam(0,f) = <Phi(f)|V|Phi(f)>.
# Helium sequence in scaled units: H0 = two hydrogen atoms, V = 1/r12, W = z1+z2,
# lam = 1/Z. Z^4 alpha = a0 + a1/Z + a2/Z^2 + ..., a0 = 9, a1 = 207/16 = 36*sigma,
# sigma = 23/64. g1, g2: Dalgarno-Lewis factors of the 1s orbital; n0, n1, n2: orders
# in f of the one-electron density; (p|q): Coulomb integral. Hartree atomic units.
import numpy as np, sympy as sp, mpmath as mp
from scipy.linalg import eigh, solve
from scipy.special import roots_laguerre, eval_laguerre, eval_genlaguerre
from scipy.constants import physical_constants

# ---- theorem on random complex Hermitian matrices
rng = np.random.default_rng(3)
def herm(n):
    A = rng.normal(size=(n, n)) + 1j*rng.normal(size=(n, n))
    return (A + A.conj().T)/2
H0, V, W = herm(5), herm(5), herm(5)
ev, vec = np.linalg.eigh(H0)
p00 = vec[:, 0]
Res = sum(np.outer(vec[:, k], vec[:, k].conj())/(ev[0]-ev[k]) for k in range(1, 5))
br = lambda a, A, b: a.conj() @ A @ b
Vt, Wt = V - br(p00, V, p00)*np.eye(5), W - br(p00, W, p00)*np.eye(5)
p10, p01 = Res @ V @ p00, Res @ W @ p00
p02, p11 = Res @ Wt @ p01, Res @ (Vt @ p01 + Wt @ p10)
mp.mp.dps = 60
mH, mV, mW = (mp.matrix(A.tolist()) for A in (H0, V, W))
Emin = lambda l, f: min(mp.re(e) for e in mp.eighe(mH + l*mV + f*mW, eigvals_only=True))
h = mp.mpf(10)**-10
dl = lambda f: (Emin(h, f) - Emin(-h, f))/(2*h)
dp, d0, dm = dl(h), dl(0), dl(-h)
E11fd, E12fd = float((dp-dm)/(2*h)), float((dp-2*d0+dm)/(2*h*h))
E12int = (br(p01, Vt, p01) + 2*br(p00, V, p02).real).real
assert abs(E11fd - 2*br(p00, W, p10).real) < 1e-9 and abs(E11fd - 2*br(p00, V, p01).real) < 1e-9
assert abs(br(p10, Wt, p01) - br(p00, V, p02)) < 1e-10
assert abs(E12fd - E12int) < 1e-9
assert abs(E12fd - (br(p00, V, p02) + br(p00, W, p11))) < 1e-9
Phi = np.linalg.eigh(H0 + 0.25*W)[1][:, 0]
assert abs(float(dl(mp.mpf(1)/4)) - br(Phi, V, Phi).real) < 1e-10
print(f"matrix model E11: eigenvalue differences {E11fd:.10f}, interchange {2*br(p00,V,p01).real:.10f}")
print(f"matrix model E12: eigenvalue differences {E12fd:.10f}, interchange {E12int:.10f}")

# ---- symbolic Dalgarno-Lewis solution and integrals
r, x = sp.symbols('r x', positive=True); mu, e2s = sp.symbols('mu e2'); Q = sp.Rational
op = lambda g: -(g.diff(r, 2) + 2*g.diff(r)/r + ((1-mu**2)*g.diff(mu)).diff(mu)/r**2)/2 + g.diff(r)
lapl = lambda p, k: sum(c*sp.factorial(m)/sp.Integer(k)**(m+1) for (m,), c in sp.Poly(sp.expand(p), r).terms())
avg = lambda p: lapl(4*p*r**2, 2)
avgv0 = lambda p: lapl(4*p*r, 2) - lapl(4*p*(r**2 + r), 4)
cu, ca, cb = sp.symbols('u1:5'), sp.symbols('a0:6'), sp.symbols('b1:6')
u = sum(c*r**(k+1) for k, c in enumerate(cu))
u = u.subs(sp.solve(sp.Poly(sp.expand(r*(op(u*mu) + r*mu)), r, mu).coeffs(), cu, dict=True)[0])
a = sum(c*r**k for k, c in enumerate(ca)); b = sum(c*r**(k+1) for k, c in enumerate(cb))
eqs = sp.Poly(sp.expand(r*(op(a + b*(3*mu**2-1)/2) + r*u*mu**2 - e2s)), r, mu).coeffs() + [avg(a)]
sol = sp.solve(eqs, list(ca) + list(cb) + [e2s], dict=True)[0]
a, b, e2 = a.subs(sol), b.subs(sol), sol[e2s]
assert sp.expand(u + r + r**2/2) == 0 and e2 == Q(-9, 4) and avg(r*u/3) == e2
assert sp.expand(a - (Q(-81, 16) + 3*r**2/4 + r**3/4 + r**4/24)) == 0
assert sp.expand(b - (5*r**2/8 + 5*r**3/12 + r**4/12)) == 0
v0 = 1/r - sp.exp(-2*r)*(1 + 1/r)
assert sp.simplify((r*v0).diff(r, 2)/r + 4*sp.exp(-2*r)) == 0
n2 = sp.expand(2*a + u**2/3 - avg(u**2/3))
tail = sp.expand(sp.simplify(sp.integrate(-u*sp.exp(-2*r), (r, x, sp.oo))*sp.exp(2*x))).subs(x, r)
Idip = 2*lapl(-u*r**3*tail, 4)
static, induced, E10 = 2*avgv0(n2), Q(64, 9)*Idip, avgv0(sp.Integer(1))
E12 = static + induced
m0101 = 2*(avgv0(u**2/3) - E10*avg(u**2/3)) + induced/2
m0002 = 2*avgv0(a) + induced/4
a0, a1 = -4*e2, -2*E12; sigma = a1/(4*a0)
assert m0101 + 2*m0002 == E12 and a1 == Q(207, 16) and sigma == Q(23, 64)
ser = sp.series(a0/(1 - sigma*x)**4, x, 0, 3).removeO()
assert ser.coeff(x, 1) == a1 and ser.coeff(x, 2) == 90*sigma**2
print("g1/P1 =", u, "; e2 =", e2, "; E10 =", E10, "(scaled hartree)")
print("g2, l=0 part:", a); print("g2, l=2 part:", b)
print("n2/phi0^2, l=0 part:", n2)
print("<r^2>,<r^3>,<r^4> =", [avg(r**k) for k in (2, 3, 4)], "; <g1^2> =", avg(u**2/3))
print("<r^k v0>, k=0,2,3,4:", [avgv0(r**k) for k in (0, 2, 3, 4)])
print("tail integral times exp(2r):", tail, "; I =", Idip)
print("2(n0|n2) =", static, "; (n1|n1) =", induced, "; E12 =", E12)
print("<01|V-E10|01> =", m0101, "; <00|V|02> =", m0002)
print("a0 =", a0, "; a1 =", a1, "=", float(a1), "; parts", -2*static, -2*induced)
print("sigma =", sigma, "=", float(sigma), "; 90 sigma^2 =", round(float(90*sigma**2), 4))
print("energy screening", E10/2, "would give a1 =", 18*E10)

# ---- perimetric Gauss-Laguerre grid, weight exp(-2 r1 - 2 r2); exact for polynomials
def grid(nq):
    t, w = roots_laguerre(nq)
    X, Y, T = (A.ravel() for A in np.meshgrid(t, t, t, indexing='ij'))
    wt = np.einsum('i,j,k->ijk', w, w, w).ravel(); Zp = T/2
    r1, r2, r12 = (Y+Zp)/2, (X+Zp)/2, (X+Y)/2
    co, si = 1 - X*Y/(2*r1*r2), np.sqrt(X*Y*Zp*(X+Y+Zp))/(2*r1*r2)
    return X, Y, T, r1, r2, r12, co, si, wt*r1*r2*r12
def lag(n, t):
    return (np.array([eval_laguerre(k, t) for k in range(n+1)]),
            np.array([-eval_genlaguerre(k-1, 1, t) if k else 0*t for k in range(n+1)]))
N = 10
X, Y, T, r1, r2, r12, co, si, wt = grid(N+4)
fu, fn2 = sp.lambdify(r, u), sp.lambdify(r, n2)
qs, qi = 2*np.sum(wt*fn2(r1)/r12), 4*np.sum(wt*fu(r1)*fu(r2)*co/3/r12)
assert abs(wt.sum()-1) < 1e-12 and abs(qs-float(static)) < 1e-10 and abs(qi-float(induced)) < 1e-10
print(f"quadrature without multipoles: 2(n0|n2) = {qs:.10f}, (n1|n1) = {qi:.10f}")

# ---- correlated basis: S functions, and P functions r1*f(1,2) + r2*f(2,1)
idx = [(i, j, k) for i in range(N+1) for j in range(N+1-i) for k in range(N+1-i-j)]
I, J, K = np.array(idx).T; sw = np.array([idx.index((j, i, k)) for i, j, k in idx])
(Lx, Dx), (Ly, Dy), (Lt, Dt) = lag(N, X), lag(N, Y), lag(N, T)
P, Px, Py, Pz = Lx[I]*Ly[J]*Lt[K], Dx[I]*Ly[J]*Lt[K], Lx[I]*Dy[J]*Lt[K], 2*Lx[I]*Ly[J]*Dt[K]
d1, d12 = -Px+Py+Pz-P, Px+Py-Pz
R1, R2 = [r1, 0*r1], [r2*co, r2*si]
G = [d1 + d12*(R1[0]-R2[0])/r12, d12*(R1[1]-R2[1])/r12]
me = lambda A, B, g=1.0: (A*(wt*g)) @ B.T
ss = np.where(I <= J)[0]
S0 = (P+P[sw])[ss]; Psi = [R1[c]*P + R2[c]*P[sw] for c in (0, 1)]
SS, US, VS = (me(S0, S0, g) for g in (1.0, 1/r1+1/r2, 1/r12))
TS = sum(me((g+g[sw])[ss], (g+g[sw])[ss]) for g in G)   # twice the electron-1 kinetic energy
SP, UP, VP = (sum(me(q, q, g) for q in Psi)/3 for g in (1.0, 1/r1+1/r2, 1/r12))
TP = me(P, P)/3
for c in (0, 1):
    for d in (0, 1):
        q = (c == d)*P + R1[c]*G[d] + R2[c]*G[d][sw]; TP += me(q, q)/3
D = sum(me(Psi[c], S0, R1[c]+R2[c]) for c in (0, 1))/3
def correlated(lam, zeta, n):
    s, p = np.where((I+J+K)[ss] <= n)[0], np.where(I+J+K <= n)[0]
    xs, xp = np.ix_(s, s), np.ix_(p, p)
    HS = (zeta**2*TS - zeta*US + lam*zeta*VS)[xs]
    E, C = eigh(HS, SS[xs]); c0 = C[:, 0]; Dm = D[np.ix_(p, s)]/zeta; d = Dm @ c0
    M = (zeta**2*TP - zeta*UP + lam*zeta*VP - E[0]*SP)[xp]
    cP = -solve(M, d); y = solve(SP[xp], d)
    c10 = C[:, 1:] @ ((C[:, 1:].T @ VS[xs] @ c0)*zeta/(E[0]-E[1:]))
    e1 = zeta*c0 @ VS[xs] @ c0
    return dict(al=-2*d @ cP, E=E[0], kin=zeta**2*c0 @ TS[xs] @ c0, trk=2*y @ M @ y, e1=e1,
                e20=zeta*c0 @ VS[xs] @ c10, w=c10 @ Dm.T @ cP, v=cP @ (zeta*VP-e1*SP)[xp] @ cP)
lo, hi = correlated(0, 1, 5), correlated(0, 1, N)
for o in (lo, hi):
    assert abs(o['E']+1) < 1e-9 and abs(o['e1']-float(E10)) < 1e-9 and abs(o['al']-float(a0)) < 1e-7
    assert abs(o['w']-float(m0002)) < 1e-7 and abs(o['v']-float(m0101)) < 1e-7
assert lo['e20'] - hi['e20'] > 1e-7
print(f"order 5:  E20 = {lo['e20']:.8f}, <10|W|01> = {lo['w']:.8f}")
print(f"order 10: E20 = {hi['e20']:.8f}, <10|W|01> = {hi['w']:.8f}, <01|V-E10|01> = {hi['v']:.8f}")
def slopes(fun, h=0.01):
    v = {k: fun(k*h) for k in (-2, -1, 0, 1, 2)}
    return (v[0], (8*(v[1]-v[-1]) - (v[2]-v[-2]))/(12*h),
            (16*(v[1]+v[-1]) - (v[2]+v[-2]) - 30*v[0])/(24*h*h))
cor, cor8 = slopes(lambda l: correlated(l, 1, N)['al']), slopes(lambda l: correlated(l, 1, 8)['al'])
assert abs(cor[1]-float(a1)) < 2e-5       # five-point stencil error of order h^4
assert abs(cor[2]-cor8[2]) < 0.02 and abs(cor[2]-float(90*sigma**2)) > 0.5
print(f"correlated: a0 = {cor[0]:.7f}, a1 = {cor[1]:.5f}, a2 = {cor[2]:.3f} (order 8: {cor8[2]:.3f})")

# ---- Hartree-Fock, coupled and uncoupled (local potential h + lam*J)
Kb = 9
_, _, _, q1, q2, q12, qc, _, qw = grid(24); qw = qw/16/q12
B1, B2 = lag(Kb, 2*q1)[0], lag(Kb, 2*q2)[0]
t, w = roots_laguerre(20); rr, w = t/2, w/2
ch, dch = lag(Kb, t); dch = 2*dch - ch; uu, du = rr*ch, ch + rr*dch
m1 = lambda A, B, g: (A*(w*g)) @ B.T
Ss, Ts, Us = m1(ch, ch, rr**2), m1(dch, dch, rr**2)/2, m1(ch, ch, rr)
Sp, Tp, Up = m1(uu, uu, rr**2)/3, (m1(du, du, rr**2)/2 + m1(uu, uu, 1.0))/3, m1(uu, uu, rr)/3
Dp = m1(uu, ch, rr**3)/3
def hf(lam, zeta, coupled=True):
    Jm = np.zeros_like(Ss)
    for it in range(200):
        e, C = eigh(zeta**2*Ts - zeta*Us + lam*zeta*Jm, Ss); c = C[:, 0]
        o1, o2 = c @ B1, c @ B2
        Jn = (B1*(qw*o2**2)) @ B1.T; done = abs(Jn-Jm).max() < 1e-10; Jm = Jn
        if done: break
    assert done
    M = zeta**2*Tp - zeta*Up - e[0]*Sp + lam*zeta*(B1*(qw*o2**2*q1**2/3)) @ B1.T
    if coupled: M = M + 2*lam*zeta*(B1*(qw*o1*o2*q1*q2*qc/3)) @ B2.T
    d = Dp @ c/zeta
    return 4*d @ solve(M, d)
chf, uhf = slopes(lambda l: hf(l, 1)), slopes(lambda l: hf(l, 1, False))
assert abs(chf[1]-float(a1)) < 2e-5 and abs(uhf[1]+2*float(static)) < 2e-5
assert abs(chf[2]-cor[2]) > 0.05
print(f"coupled HF: a1 = {chf[1]:.5f}, a2 = {chf[2]:.3f}; uncoupled: a1 = {uhf[1]:.5f}")

# ---- worked example
A0, A1, sg = float(a0), float(a1), float(sigma)
print("Z, E (hartree), alpha (bohr^3): correlated, coupled HF, 1 term, 2 terms, screened")
rows = []
for Z in (2, 3, 4, 6, 10):
    lam = 1/Z; zeta = np.sqrt(-correlated(lam, 1-5*lam/16, 6)['E'])
    o, o8 = correlated(lam, zeta, N), correlated(lam, zeta, 8)
    assert abs(o['kin']+o['E']) < 1e-4 and abs(o['trk']-2) < 1e-3 and abs(o8['al']/o['al']-1) < 5e-4
    al, two, scr = o['al']/Z**4, A0/Z**4 + A1/Z**5, A0/(Z-sg)**4
    assert two < scr < al
    rows.append((Z, al, two, scr, Z-(A0/al)**0.25, (o['al']-A0-A1/Z)*Z*Z, o8['al']/o['al']-1))
    print(f"{Z:2d} {o['E']*Z*Z:.5f} {al:.5g} {hf(lam,zeta)/Z**4:.4g} {A0/Z**4:.5g} {two:.5g} {scr:.5g}")
print("Z, error 2 terms (%), error screened (%), sigma_eff, Z^2*remainder, order 8 vs 10 rel.")
for Z, al, two, scr, se, rem, cv in rows:
    print(f"{Z:2d} {100*(two/al-1):.2f} {100*(scr/al-1):.2f} {se:.4f} {rem:.2f} {cv:.1e}")
se, rem = [q[4] for q in rows], [q[5] for q in rows]
assert all(np.diff(se) < 0) and se[-1] > sg and all(np.diff(rem) < 0) and 0 < rem[-1]-cor[2] < 3
ang3 = (physical_constants['Bohr radius'][0]*1e10)**3
print(f"1 bohr^3 = {ang3:.6f} angstrom^3")
print(f"He: Z-sigma = {2-sg:.6f}; energy-screened alpha = {A0/(2-float(E10)/2)**4:.4f} bohr^3")
print(f"He alpha (angstrom^3): correlated {rows[0][1]*ang3:.4f}, 2 terms {rows[0][2]*ang3:.4f}, screened {rows[0][3]*ang3:.4f}")
print("verified")
```

Printed output:

```
matrix model E11: eigenvalue differences 0.7682511286, interchange 0.7682511286
matrix model E12: eigenvalue differences -0.0825033264, interchange -0.0825033264
g1/P1 = -r**2/2 - r ; e2 = -9/4 ; E10 = 5/8 (scaled hartree)
g2, l=0 part: r**4/24 + r**3/4 + 3*r**2/4 - 81/16
g2, l=2 part: r**4/12 + 5*r**3/12 + 5*r**2/8
n2/phi0^2, l=0 part: r**4/6 + 5*r**3/6 + 11*r**2/6 - 31/2
<r^2>,<r^3>,<r^4> = [3, 15/2, 45/2] ; <g1^2> = 43/8
<r^k v0>, k=0,2,3,4: [5/8, 21/16, 357/128, 1845/256]
tail integral times exp(2r): r**2/4 + 3*r/4 + 3/8 ; I = 2403/16384
2(n0|n2) = -1923/256 ; (n1|n1) = 267/256 ; E12 = -207/32
<01|V-E10|01> = -579/256 ; <00|V|02> = -1077/512
a0 = 9 ; a1 = 207/16 = 12.9375 ; parts 1923/128 -267/128
sigma = 23/64 = 0.359375 ; 90 sigma^2 = 11.6235
energy screening 5/16 would give a1 = 45/4
quadrature without multipoles: 2(n0|n2) = -7.5117187500, (n1|n1) = 1.0429687500
order 5:  E20 = -0.15764673, <10|W|01> = -2.10351562
order 10: E20 = -0.15766608, <10|W|01> = -2.10351562, <01|V-E10|01> = -2.26171875
correlated: a0 = 9.0000000, a1 = 12.93750, a2 = 13.923 (order 8: 13.923)
coupled HF: a1 = 12.93750, a2 = 13.040; uncoupled: a1 = 15.02344
Z, E (hartree), alpha (bohr^3): correlated, coupled HF, 1 term, 2 terms, screened
 2 -2.90372 1.3832 1.322 0.5625 0.9668 1.2422
 3 -7.27991 0.19245 0.1895 0.11111 0.16435 0.1851
 4 -13.65557 0.052269 0.05186 0.035156 0.047791 0.051232
 6 -32.40625 0.0089639 0.008935 0.0069444 0.0086082 0.0088907
10 -93.90681 0.0010448 0.001044 0.0009 0.0010294 0.0010419
Z, error 2 terms (%), error screened (%), sigma_eff, Z^2*remainder, order 8 vs 10 rel.
 2 -30.10 -10.19 0.4029 26.65 2.7e-06
 3 -14.60 -3.82 0.3850 20.49 1.0e-06
 4 -8.57 -1.98 0.3776 18.34 5.7e-07
 6 -3.97 -0.82 0.3709 16.60 2.4e-07
10 -1.48 -0.28 0.3661 15.42 8.4e-08
1 bohr^3 = 0.148185 angstrom^3
He: Z-sigma = 1.640625; energy-screened alpha = 1.1099 bohr^3
He alpha (angstrom^3): correlated 0.2050, 2 terms 0.1433, screened 0.1841
verified
```
